Exchange in a Vanishing Quantum Well: Exact, LDA and GGA Limits

**1. The decision and the model**

Someone computing the subbands of a narrow quantum well must decide whether a three-dimensional density functional may stand in for Fock exchange. For a well with hard walls, the answer depends on the well width L measured against the in-plane Fermi wavelength. As L shrinks at fixed areal density, exact exchange settles at a finite value, the local density approximation (LDA) diverges as L^(−1/3), and generalized gradient approximations (GGAs) do different things. Some diverge faster than LDA, one common form diverges with the same power, and another vanishes. Barriers of finite height remove the LDA divergence, as section 8 shows.

The model has hard walls at z = 0 and z = L, areal density n_s, equal spin populations, zero temperature and one filled subband. The orbitals are φ(z) exp(ik·ρ)/√A, where A is the area, ρ the in-plane position, and

φ(z) = √(2/L) sin(πz/L),  k < k_F,  k_F = √(2πn_s).

The last relation follows from n_s = 2πk_F²/(2π)², the factor 2 counting spin. The second subband lies 3π²ħ²/(2mL²) above the first. It stays empty if this exceeds the Fermi energy ħ²k_F²/(2m), that is, if k_F L < √3 π. Between hard walls, compression therefore makes the one-subband assumption safer.

The interaction is C/r with C = e²/(4πε₀ε_r). "Exact exchange" means the Fock energy of these orbitals. Correlation is a separate quantity. Exchange is linear in the interaction, so the usual functionals carry over to the semiconductor with C as prefactor. The mass does not enter, because hard walls fix φ without it.

**2. Exact exchange as one integral**

For a spin-unpolarized system with one-body density matrix γ,

E_x = −(C/4) ∬ |γ(r,r′)|²/|r−r′| d³r d³r′,

γ(r,r′) = φ(z)φ(z′) · 2∫_{k<k_F} d²k/(2π)² exp[ik·(ρ−ρ′)].

Squaring γ gives a factor 4, which cancels the 1/4, and a double integral over k and k′ with the phase of q = k−k′. We then need the in-plane Fourier transform f(d) of 1/√(ρ²+d²), where d = z−z′. From ∇²(1/r) = −4πδ(r) it obeys f″ − q²f = −4πδ(d). The decaying solution, whose slope jumps by −4π at d = 0, is f = (2π/q) exp(−q|d|). Hence

E_x/A = −C ∬ d²k d²k′/(2π)⁴ (2π/q) G(qL),

G(y) = ⟨exp(−y|u−u′|)⟩,  u = z/L,

where u and u′ are drawn independently from p(u) = 2 sin²(πu).

For given q, the allowed k fill the overlap of two discs of radius k_F whose centres are q apart. With x = q/(2k_F) the overlap is two circular segments of half-angle arccos x, of total area 2k_F² h(x), where

h(x) = arccos x − x√(1−x²).

Using d²q = 2πq dq and then dq = 2k_F dx,

E_x/A = −C (4π²/16π⁴) ∫₀^{2k_F} dq G(qL) 2k_F² h = −(Ck_F³/π²) ∫₀¹ dx G(2k_F L x) h(x).

Division by n_s = k_F²/(2π) gives the energy per electron:

e_x = −(2Ck_F/π) ∫₀¹ dx G(2k_F L x) h(x).  (1)

**3. The limit and its first correction**

At L = 0, G = 1. Integration by parts gives ∫₀¹ arccos x dx = ∫₀¹ x/√(1−x²) dx = 1, and ∫₀¹ x√(1−x²) dx = 1/3. So ∫h dx = 2/3 and

e_2D = −4Ck_F/(3π).  (2)

For finite L, use 1−t ≤ exp(−t) ≤ 1 for t ≥ 0. Averaging over u and u′,

1 − yw ≤ G(y) ≤ 1,  w = ⟨|u−u′|⟩.

Put y = 2k_F L x into (1). The integral needed is

∫₀¹ x h dx = ∫x arccos x dx − ∫x²√(1−x²) dx = π/8 − π/16 = π/16.

The lower bound on G therefore raises e_x by at most (2Ck_F/π)(2k_F L w)(π/16):

0 ≤ e_x − e_2D ≤ Ck_F² L w/4.  (3)

This proves that the limit is finite. The right side is also the first term of the small-L expansion, because 1−t is the start of the series for exp(−t).

To find w, let P(u) = u − g be the cumulative probability, with g = sin(2πu)/(2π). A point t lies between u and u′ with probability 2P(t)[1−P(t)], so w = 2∫P(1−P)du. Expanding,

P(1−P) = u(1−u) + (2u−1)g − g².

The three integrals are 1/6, −1/(2π²) and −1/(8π²), so

w = 1/3 − 5/(4π²) = 0.2067.

The next term shows how far the correction can be trusted. It comes from +y²⟨(u−u′)²⟩/2 in G. The mean square separation is twice the variance of p, 2[1/12 − 1/(2π²)] = 1/6 − 1/π² = 0.0653, and ∫x²h dx = 2/9 − 2/15 = 4/45. Therefore

e_x = Ck_F [−4/(3π) + (w/4)k_F L − 0.0074(k_F L)² + …].

The first correction is positive because spreading the charge along z keeps electrons further apart and weakens the exchange attraction. Inequality (3) holds for any normalized orbital φ(z) if Lw is replaced by the mean separation d̄ = ⟨|z−z′|⟩, since the sine was used only to compute w.

**4. LDA and the width where it fails**

LDA assigns each point the exchange energy density −A_x C n^(4/3), with A_x = (3/4)(3/π)^(1/3). Here n = (n_s/L) 2 sin²(πu). Integrating over dz = L du and dividing by n_s,

e_LDA = −A_x C (n_s/L)^(1/3) 2^(4/3) ∫₀¹ sin^(8/3)(πu) du = −aC(n_s/L)^(1/3).  (4)

The integral is a beta function, Γ(11/6)/[√π Γ(7/3)], and a = 0.830. At fixed n_s this diverges as L^(−1/3).

The reason is geometric. LDA surrounds each electron with the exchange hole of a uniform gas, a ball of radius about n^(−1/3) ~ (L/n_s)^(1/3). This shrinks to zero with L, yet it becomes much larger than L itself, so most of the ball lies outside the well, where there are no electrons to remove. The true hole is a flat disc whose radius stays of order 1/k_F.

To estimate where LDA fails, equate (4) to the two-dimensional value: a(n_s/L*)^(1/3) = 4k_F/(3π). Cubing and inserting n_s = k_F²/(2π),

k_F L* = (3πa/4)³/(2π) = 1.19.  (5)

Below L* the ratio e_LDA/e_2D is (L*/L)^(1/3), so a factor of two is reached at L*/8.

**5. What a GGA does depends on its large-gradient form**

A GGA multiplies the LDA energy density by F(s), where

s = |dn/dz| / [2(3π²)^(1/3) n^(4/3)].

The derivative is dn/dz = (4πn_s/L²) sin(πu) cos(πu), and n^(4/3) contains (n_s/L)^(4/3) sin^(8/3)(πu). Hence

s = 0.81 (n_s L²)^(−1/3) |cos πu| / sin^(5/3)(πu).

Away from the centre s grows as L^(−2/3), so the limit tests the functional at gradients without bound. Suppose F ~ s^p at large s. The LDA factor L^(−1/3) is multiplied by L^(−2p/3):

e_GGA ~ L^(−(1+2p)/3),  −1 < p < 11/5.  (6)

The limits on p are convergence conditions. Near a wall the integrand varies as u^((8−5p)/3), which is integrable if p < 11/5. Near the centre it varies as |u−1/2|^p, which requires p > −1.

*Second-order gradient expansion (GEA).* F = 1 + (10/81)s² has p = 2, so the energy diverges as L^(−5/3).

*PBE.* F saturates at 1.804, so p = 0. The power is that of LDA and the prefactor is 1.804 times larger. It is not a faster divergence.

*PW91.* At large s, F falls as s^(−2), outside the range of (6). What survives is a central strip in which s is at most a few tens, however small L becomes. Since s ∝ (n_s L²)^(−1/3)|u−1/2| there, the strip has relative width of order (n_s L²)^(1/3). Multiplying by (n_s/L)^(1/3) gives e ~ −C n_s^(2/3) L^(1/3), which vanishes.

*A finite limit.* Within (6) this requires p = −1/2. For F = (1+s²)^(−1/4) the computed power is −0.0003, consistent with zero. By dimensions such a limit is proportional to Ck_F, but its coefficient depends on F and need not be 4/(3π).

**6. B88, with its logarithm**

B88 adds to the LDA energy density, for each spin σ, the term

−C n_σ^(4/3) βx²/(1 + 6βx arcsinh x),  x = |∇n_σ|/n_σ^(4/3),  β = 0.0042.

For large x, arcsinh x → ln 2x and the 1 in the denominator can be dropped. The term becomes −C|∇n_σ|/(6 ln 2x), and β has cancelled. The density rises from zero to 2n_s/L and falls back, so the integral of |dn/dz| over z is 4n_s/L. To leading order the logarithm can be replaced by its average, weighted with |dn/dz|:

e_B88 ≈ −(C/L)(4/6)/⟨ln 2x⟩.

With n_σ = (n_s/L) sin²(πu),

x = 2π(n_s L²)^(−1/3) |cos πu| sin^(−5/3)(πu).

Under the weight |dn/dz| the variable v = sin²(πu) is uniform on (0,1), and ∫₀¹ ln v dv = −1. So ⟨ln|cos|⟩ = ⟨ln sin⟩ = −1/2, and the shape factor contributes −1/2 + 5/6 = 1/3. Since n_s L² = (k_F L)²/(2π),

⟨ln 2x⟩ = ln 4π + (1/3) ln 2π + 1/3 + (2/3) ln(1/k_F L).

The constants add to 3.477. Multiplying by 3/2,

e_B88 ≈ −C / {L [ln(1/k_F L) + 5.22]}.  (7)

The leading behaviour is −C/[L ln(1/k_F L)], faster than LDA. The constant 5.22 is the first correction, and it matters at any width one would write down. Corrections inside the bracket from the spread of ln 2x fall off only as the inverse of the logarithm.

**7. Numbers for a GaAs-like well**

Take n_s = 3×10¹¹ cm⁻², ε_r = 13, m = 0.067 m_e. These are rough typical values for a GaAs/AlGaAs well. With n_s = 0.003 nm⁻²,

k_F = √(2π × 0.003) = 0.1373 nm⁻¹,

C = 110.8 meV nm,  Ck_F = 15.21 meV,

e_2D = −0.4244 × 15.21 meV = −6.45 meV (−1.03×10⁻²¹ J).

The first correction is 15.21 × 0.1373 × 0.2067/4 = 0.108 meV per nm of width. Equation (5) gives L* = 1.188/0.1373 = 8.7 nm. Exchange per electron in meV, with hard walls:

L/nm    exact   LDA     PBE     B88     PW91    GEA
20      −4.90   −4.88   −5.24   −5.32   −5.23   −6.24
10      −5.55   −6.15   −6.92   −7.18   −6.88   −10.5
5       −5.96   −7.75   −9.31   −10.0   −9.13   −21.4
1       −6.35   −13.3   −19.0   −25.8   −16.6   −213
0.1     −6.44   −28.6   −48.2   −143    −21.6   −9283
0.001   −6.45   −133    −238    −8098   −6.85   −2×10⁷

*Exact column.* At 1 nm the first correction gives −6.454 + 0.108 = −6.346 meV, against −6.348 from (1). At 10 nm it gives −5.38 against −5.55 meV, an error of 3% of the exact value; there k_F L = 1.37 is no longer small.

*LDA column.* LDA and exact exchange cross between 20 and 10 nm. The crossing lies near 19 nm, so the near equality at 20 nm does not by itself show that the local hole is right. LDA is nevertheless a fair estimate for wide wells: from 15 nm up to the one-subband limit near 40 nm it stays within 4% of exact exchange. LDA reaches twice the exact value at 1.15 nm, against the estimate L*/8 = 1.08 nm. The estimate is slightly low because it compares with e_2D, while the exact value at that width is a little weaker.

*PBE column.* The ratio to LDA is 1.43 at 1 nm and 1.80 at 0.001 nm. From 10 nm down to 1 nm, all four gradient forms lie further from the exact value than LDA does. At 0.1 nm and 0.001 nm PW91 lies closer than LDA, because its enhancement factor falls at large gradients.

*PW91 column.* The magnitude first grows and then falls. The value at 0.001 nm is close to e_2D only because the curve passes through it on the way to zero.

*B88 column.* At 0.001 nm, ln(1/k_F L) = 8.89. The leading form alone gives −110.8/(0.001 × 8.89) ≈ −12,500 meV. Equation (7) gives −110.8/(0.001 × 14.11) ≈ −7,850 meV, about 3% weaker than the tabulated value. About half of this gap is the LDA part of B88 (−133 meV), which (7) leaves out because it grows only as L^(−1/3).

Widths below about a nanometre serve to display the limits. Effective-mass theory has no meaning at 0.001 nm.

**8. A second limit: barriers of finite height**

A real barrier changes the order of events. Take a height V₀ = 0.25 eV, a rough value for AlGaAs, and the same mass everywhere. The hard-wall level is already 56 meV at 10 nm and grows as L^(−2), so the orbital soon leaks out. Its mean separation d̄ passes through a minimum:

L/nm    d̄/nm    exact/meV   LDA/meV   % in barrier
10      2.79    −5.30       −5.56     3
5       1.97    −5.59       −6.27     14
3.65    1.88    −5.63       −6.39     25
1       3.67    −5.08       −5.21     82
0.1     34.1    −2.22       −2.48     99.8

At the thinnest point exact exchange is 13% weaker than e_2D, and LDA is 13% stronger than exact exchange. The LDA energy stays finite at every width, so the divergence seen in the hard-wall table does not occur.

The limit L→0 can be worked out. A weak well binds φ = √κ exp(−κ|z|) with κ = mV₀L/ħ², from the slope jump −2κφ(0) = −(2mV₀L/ħ²)φ(0). Then ∫φ^(8/3)dz = κ^(4/3) · 2/(8κ/3) = (3/4)κ^(1/3), so

e_LDA → −(3/4) A_x C (n_s κ)^(1/3) ∝ −L^(1/3).

At L = 0.1 nm, κ = 0.0220 nm⁻¹ and this gives −2.48 meV, as in the table. Exact exchange also vanishes: the separations grow without bound, so G(q) → 0 at every q > 0 in (1). Squeezing a well with finite barriers therefore never reaches the two-dimensional limit.

This last regime is formal. The binding energy ħ²κ²/(2m) is about 0.3 meV at L = 0.1 nm, far below the Fermi energy of 10.7 meV, so the electrons could not all stay in the bound subband. At L = 1 nm the same weak-well formula gives about 27 meV, which exceeds the Fermi energy. But the table leaves out the Hartree potential, which pulls the electrons towards the donors. Between the well and the donors its slope is 2πCn_s ≈ 2.1 meV/nm if the donors are shared equally between the two sides, and twice that if they all lie on one side. Over ten nanometres or more this is comparable with the binding energy, so whether the electrons stay in one bound subband depends on where the donors sit. The 1 nm row is therefore only indicative.

**9. The real case**

Density, permittivity, well mass and barrier height are in the usual range for GaAs/AlGaAs wells, and 5 to 20 nm are ordinary widths. The barrier mass was set equal to the well mass. In AlGaAs it is heavier, which changes the leakage and is not included in the finite-barrier figures. For exact exchange the hard-wall assumption costs a few per cent at 5 and 10 nm; at 5 nm the finite barrier weakens it from 5.96 to 5.59 meV, or 6%. LDA is more sensitive: its error at 5 nm is 30% with hard walls but 12% with the finite barrier, and at 10 nm it is 11% against 5%. The hard-wall table therefore overstates the failure of LDA in a real well of 5 to 10 nm. The barrier material also has a slightly lower permittivity. With 12 in place of 13, exchange in a thin well strengthens by up to about 8%. This is the limit qL ≪ 1, where the field lines run mostly in the barriers; at ordinary widths the change is smaller, about 6%, 5% and 4% for the hard-wall orbital at 5, 10 and 20 nm. Temperature is harmless at 4.2 K, where two-dimensional exchange keeps 99.7% of its zero-temperature value. It keeps 75% at 77 K and 45% at 300 K, so the numbers above belong to liquid-helium temperatures. With symmetric doping and hard walls, the Hartree potential admixes the third subband with an amplitude of 0.3% at 10 nm, growing as about L³ to 2.4% at 20 nm. A finite barrier lets the orbital distort more easily, and one-sided doping would tilt the well; neither is included in this figure. Correlation in the random-phase approximation is about −2.1 meV per electron in the two-dimensional limit. That approximation omits exchange diagrams and overestimates the magnitude: the quantum Monte Carlo parametrization of the two-dimensional gas gives about −1.2 meV at this density (r_s = 1.0). Either figure shows that a total energy needs more than exchange.

For one filled subband at low temperature and small k_F d̄, exact exchange can be estimated from k_F and d̄ without any functional. The error of LDA is not fixed by these two numbers, because LDA depends on ∫φ^(8/3)dz and so on the shape of the orbital. The value e_2D + Ck_F² d̄/4 is a rigorous upper bound on exact exchange at any k_F d̄, and a good estimate of it when k_F d̄ is small. At the thinnest point above, k_F d̄ = 0.26 and the bound is −5.47 meV, against −5.63 meV. For hard walls from 10 nm down to 1 nm, none of the four tabulated gradient forms (PBE, B88, PW91, GEA) improves on LDA, since they deepen an exchange energy that is already too deep. The model form F = (1+s²)^(−1/4) of section 5, which stays below 1, does lie closer to exact exchange than LDA at these widths (−6.44 meV at 5 nm, against −5.96 exact and −7.75 for LDA). The gradient forms were not computed for finite barriers. The remaining values are in the numerical output.

Table of computed values

```
areal density 3.0e+11 cm^-2, eps_r 13.0, mass 0.067 m_e, barrier 0.25 eV
C = 110.77 meV nm, k_F = 0.1373 nm^-1, C k_F = 15.208 meV
effective Bohr radius 10.27 nm, r_s = 1.003
2D exchange limit -6.454 meV = -1.034e-21 J per electron
mean separation w = 0.20668 L; first correction 0.1079 meV per nm
LDA prefactor a = 0.82953; k_F L* = 1.1884; L* = 8.66 nm
LDA twice exact: estimate L*/8 = 1.082 nm, computed 1.145 nm
hard walls, exchange per electron in meV:
L/nm     exact    LDA      PBE      B88      PW91     GEA
20        -4.903    -4.882    -5.236    -5.323     -5.23    -6.235
10        -5.552    -6.151    -6.923    -7.175    -6.881    -10.45
5         -5.963     -7.75    -9.306    -10.03    -9.134    -21.39
2         -6.247    -10.52    -13.97    -16.67    -13.14    -73.32
1         -6.348    -13.25    -18.98    -25.79    -16.63    -212.6
0.1       -6.444    -28.55    -48.17    -142.5    -21.58     -9283
0.01      -6.453    -61.51    -109.3     -1012    -13.78 -4.296e+05
0.001     -6.454    -132.5    -238.3     -8098    -6.854 -1.994e+07
limiting powers of L: LDA -0.3333, PBE -0.3333, GEA -1.6667, PW91 0.3333
power for F ~ s^(-1/2): -0.0003
PBE/LDA limit 1.8040; B88 logarithm slope 1.0038
finite barrier: L/nm, mean separation/nm, exact/meV, LDA/meV, % in barrier
    10.000    2.792   -5.304   -5.561    3.205
     5.000    1.970   -5.594   -6.265   14.130
     3.647    1.883   -5.629   -6.386   24.540
     1.000    3.665   -5.075   -5.208   81.966
     0.300   11.447   -3.673   -3.567   98.060
     0.100   34.137   -2.219   -2.478   99.781
thinnest orbital at L = 3.65 nm
Fermi energy 10.72 meV; at 10 nm hard-wall level 56.1 meV, subband gap 168.4 meV
Hartree admixture amplitude of third subband at 10 nm: 0.294 %
T = 4.2 K: k_B T = 0.362 meV, 2D exchange / zero-T value = 0.9970
T = 77.0 K: k_B T = 6.635 meV, 2D exchange / zero-T value = 0.7485
T = 300.0 K: k_B T = 25.852 meV, 2D exchange / zero-T value = 0.4466
barrier permittivity 12.0: thin-well exchange changes by 8.3 %
RPA correlation, 2D limit: -2.14 meV per electron
```
